# The Bloch Operator, the Wigner-Eisenbud Expansion and Matching to the K-Matrix, part 1

(Sections cited here and not found follow in the second part.)

## The inner region and the pole expansion

Much of the form of the R-matrix follows from counting, dimensions and symmetry. Take \(N\) coupled radial equations in hartree atomic units with reduced mass 1,

\[ Hu = Eu, \qquad H = -\tfrac12 \frac{d^2}{dr^2} + W(r), \qquad W_{ij} = \Big[\frac{l_i(l_i+1)}{2r^2} + \epsilon_i\Big]\delta_{ij} + V_{ij}(r), \tag{1} \]

where \(u\) is the column of radial functions \(u_i(r)\), \(l_i\) and \(\epsilon_i\) are the orbital angular momentum and threshold energy of channel \(i\), and \(V\) is real, symmetric, bounded, piecewise continuous, independent of \(E\) and negligible for \(r\ge a\). Near the origin the second derivative and, for \(l_i>0\), the centrifugal term give channel \(i\) the two behaviours \(r^{l_i+1}\) and \(r^{-l_i}\). To a solution that starts in this way a bounded \(V\) adds only terms two powers of \(r\) higher, up to logarithms, in the same channel and in those coupled to it. The condition \(u(0)=0\) rejects the solutions starting as \(r^{-l_i}\) and leaves \(N\) independent regular solutions, which have bounded derivatives at the origin. They are the columns of a real \(N\times N\) matrix \(U(r)\), and a regular solution is \(u=Ux\) with a constant column \(x\). The \(N\) values \(u(a)\) and the \(N\) slopes \(u'(a)\) thus depend linearly on \(N\) constants, and except at isolated energies one set fixes the other. The combination with the dimension of \(u\) is \(a\,u'(a)\), to which a dimensionless multiple of \(u(a)\) may be added. With a real, diagonal, energy-independent matrix \(b\), define

\[ Du = a\,u'(a) - b\,u(a), \qquad u(a) = R\,Du, \qquad R = U(a)\,(DU)^{-1}. \tag{2} \]

\(R\) is real and dimensionless. It is also symmetric. Since \(U''=2(W-E)U\) and \(W=W^T\),

\[ \frac{d}{dr}\big(U^TU' - U'^TU\big) = U^TU'' - U''^TU = 2U^T(W-E)U - 2U^T(W-E)U = 0, \]

and the bracket vanishes at the origin, so \(U^TU'=U'^TU\) at every \(r\). Multiplying by \(a\) and subtracting the symmetric matrix \(U^TbU\) from both sides gives

\[ U(a)^T\,DU = (DU)^T\,U(a), \tag{3} \]

and multiplying (3) by \((DU)^{-T}\) on the left and \((DU)^{-1}\) on the right gives \(R^T=R\). Finally, \(R\) becomes infinite where \(DU\) is singular, that is, at an energy \(E_k\) where some regular solution \(\chi_k\) has \(D\chi_k=0\). If the singularity is a simple pole, its residue is a symmetric matrix with the dimension of energy whose range is spanned by \(\chi_k(a)\). A function normalized on \([0,a]\) has dimension length\(^{-1/2}\), so the candidate is \((\hbar^2/\mu a^2)\,a\,\chi_k(a)\chi_k(a)^T\) times a pure number. The argument leaves open that number, its sign, whether the poles are simple, and whether their sum is the whole of \(R\).

These questions need an eigenvalue problem on \([0,a]\), and \(H\) alone does not supply one. Let \(\langle v|u\rangle=\int_0^a v\cdot u\,dr\) for real columns. For \(u\) and \(v\) twice differentiable, vanishing at the origin with bounded slopes, one integration by parts gives

\[ \langle v|Hu\rangle = -\tfrac12\, v(a)\cdot u'(a) + \tfrac12\int_0^a v'\cdot u'\,dr + \int_0^a v\cdot Wu\,dr, \tag{4} \]

with no term from the lower limit because \(v\cdot u'\to0\) there. The two integrals are unchanged when \(u\) and \(v\) are exchanged, so

\[ \langle v|Hu\rangle - \langle Hv|u\rangle = -\tfrac12\big[v(a)\cdot u'(a) - v'(a)\cdot u(a)\big], \tag{5} \]

which does not vanish for functions free at \(r=a\). The right side has the structure of a radial current: the inner region is open, and probability can cross its surface. The Bloch operator cancels the first term of (4):

\[ L_b = \tfrac12\,\delta(r-a)\Big(\frac{d}{dr} - \frac{b}{a}\Big), \qquad \langle v|L_bu\rangle = \frac{1}{2a}\,v(a)\cdot Du, \tag{6} \]

with the convention that the delta function at the endpoint carries full weight, \(\int_0^a\delta(r-a)F\,dr=F(a)\). Adding (4) and (6), the terms \(\mp\tfrac12 v(a)\cdot u'(a)\) cancel:

\[ \langle v|(H+L_b)u\rangle = Q(v,u) \equiv \tfrac12\int_0^a v'\cdot u'\,dr + \int_0^a v\cdot Wu\,dr - \frac{1}{2a}\,v(a)\cdot b\,u(a). \tag{7} \]

\(Q\) is symmetric, and no condition at \(r=a\) has been imposed. The statement that \(H+L_b\) is Hermitian needs care, because \(L_bu\) is not a square-integrable function. What is well defined is the symmetric form \(Q\) on the space \(\mathcal D\) of absolutely continuous \(u\) with \(u(0)=0\) and finite kinetic and centrifugal integrals. Equation (7) extends to any \(v\in\mathcal D\) with \(u\) a regular solution, since the Cauchy-Schwarz inequality gives \(|v(r)|\le\sqrt r\,\|v'\|\) and the lower limit still vanishes.

The form is bounded below, which is not evident when some \(b_i>0\) makes the surface term negative. Integrate \(\frac{d}{dr}(r|u|^2/a) = |u|^2/a + 2(r/a)\,u\cdot u'\) from \(0\) to \(a\), and use \(r\le a\) and \(2|u||u'|\le |u|^2/\eta+\eta|u'|^2\), valid for any length \(\eta>0\):

\[ |u(a)|^2 \le \Big(\frac1a+\frac1\eta\Big)\|u\|^2 + \eta\,\|u'\|^2. \tag{8} \]

Let \(\beta=\max(0,b_1,\dots,b_N)\), and let \(w\) bound the matrix norm of \(\epsilon+V(r)\). The centrifugal integral is non-negative, so (7) and (8) give

\[ Q(u,u) \ge \Big(\frac12 - \frac{\beta\eta}{2a}\Big)\|u'\|^2 - \Big[w + \frac{\beta}{2a}\Big(\frac1a+\frac1\eta\Big)\Big]\|u\|^2 . \]

Choose \(\eta\) so that \(\beta\eta\le a/2\), and let \(c\) be the square bracket plus 1. Then

\[ Q_c(u,u) \equiv Q(u,u)+c\|u\|^2 \ge \tfrac14\|u'\|^2+\|u\|^2, \qquad |u(a)|^2\le C\,Q_c(u,u), \tag{9} \]

where the second inequality, with a constant \(C\), follows by putting the first into (8). \(Q_c\) is a scalar product on \(\mathcal D\). Its norm is bounded above and below by multiples of the norm built from \(\|u\|\), \(\|u'\|\) and the centrifugal integral, and \(\mathcal D\) is complete in it, because a Cauchy sequence has derivatives converging in the mean square and the limit function is the integral of the limit derivative.

The eigenfunctions are obtained by minimization. Let \(\lambda\) be the infimum of \(Q_c(u,u)\) over \(\|u\|=1\) and \(u_n\) a minimizing sequence. By (9) the \(\|u_n'\|\) are bounded, so \(|u_n(r)-u_n(s)|\le\|u_n'\|\sqrt{|r-s|}\) makes the sequence bounded and equicontinuous, and by the Arzelà-Ascoli theorem a subsequence converges uniformly. Along it \(\|u_n+u_m\|\to2\), and the parallelogram identity gives

\[ Q_c(u_n-u_m,u_n-u_m) = 2Q_c(u_n,u_n)+2Q_c(u_m,u_m)-Q_c(u_n+u_m,u_n+u_m) \le 2Q_c(u_n,u_n)+2Q_c(u_m,u_m)-\lambda\|u_n+u_m\|^2, \]

whose right side tends to \(4\lambda-4\lambda=0\). The subsequence is Cauchy in \(Q_c\), and its limit \(\chi_1\) attains the minimum, \(E_1=\lambda-c\). Repeating the argument among functions orthogonal to \(\chi_1,\dots,\chi_{k-1}\) gives orthonormal \(\chi_k\) with \(E_1\le E_2\le\dots\). For \(v\) orthogonal to the lower states, the quotient \(Q/\|\cdot\|^2\) evaluated on \(\chi_k+tv\) has zero derivative at \(t=0\), which reads

\[ Q(v,\chi_k) = E_k\langle v|\chi_k\rangle. \tag{10} \]

For \(v=\chi_j\) with \(j<k\) both sides vanish, the left because (10) at stage \(j\) gives \(Q(\chi_k,\chi_j)=E_j\langle\chi_k|\chi_j\rangle=0\). So (10) holds for every \(v\in\mathcal D\). Taking \(v\) zero near both ends, (10) says \(\tfrac12\int v'\cdot\chi_k' = -\int v\cdot(W-E_k)\chi_k\), which is the statement that \(\chi_k'\) has the derivative \(2(W-E_k)\chi_k\); hence \(H\chi_k=E_k\chi_k\), and \(\chi_k\) is regular because it vanishes at the origin. For general \(v\), (7) turns (10) into \(v(a)\cdot D\chi_k/2a=0\), and \(v(a)\) is arbitrary:

\[ H\chi_k=E_k\chi_k, \qquad D\chi_k = 0. \tag{11} \]

The boundary condition was not imposed on \(\mathcal D\); it emerges as the natural condition of the form. The self-adjoint operator that \(H+L_b\) stands for is \(H\) acting on functions with \(D\chi=0\).

The \(E_k\) grow without bound: otherwise the \(\|\chi_k'\|\) would be bounded and a subsequence would converge uniformly, contradicting \(\|\chi_k-\chi_j\|=\sqrt2\). For \(u\in\mathcal D\) let \(c_k=\langle\chi_k|u\rangle\) and \(\rho_M=u-\sum_{k\le M}c_k\chi_k\). Expanding with (10),

\[ Q_c(\rho_M,\rho_M)=Q_c(u,u)-\sum_{k\le M}(E_k+c)\,c_k^2 \;\ge\; (E_{M+1}+c)\,\|\rho_M\|^2, \]

the inequality holding because \(\rho_M\) is orthogonal to the first \(M\) states. The middle expression is at most \(Q_c(u,u)\), so \(\|\rho_M\|\to0\). It is also non-negative, so the positive series \(\sum(E_k+c)c_k^2\) converges, the partial sums of \(\sum c_k\chi_k\) are Cauchy in \(Q_c\), and their limit is their mean-square limit \(u\). The second inequality of (9) applied to \(\rho_M\) then gives what mean-square convergence could not, convergence at the boundary point: \(u(a)=\sum_kc_k\chi_k(a)\).

Now let \(u\) be a regular solution at an energy \(E\) different from all \(E_k\). It lies in \(\mathcal D\), and \(Q(\chi_k,u)\) can be evaluated twice. By symmetry and (10) it equals \(E_kc_k\). By (6) and (7) with \(Hu=Eu\) it equals \(Ec_k+\chi_k(a)\cdot Du/2a\). Equating the two,

\[ c_k = \frac{\chi_k(a)\cdot Du}{2a\,(E_k-E)}. \tag{12} \]

In operator language this is the projection of \((H+L_b-E)u=L_bu\) on \(\chi_k\): the solution is the response of the closed inner problem to a source on the surface. The matrix \(DU\) is invertible at such \(E\), since \(DUx=0\) with \(x\neq0\) makes every \(c_k\) zero and hence \(Ux=0\). So \(Du\) ranges over all columns, and inserting (12) in the boundary series and comparing with (2) gives the Wigner-Eisenbud expansion

\[ R_{ij}(E) = \sum_{k=1}^\infty\frac{\gamma_{ki}\gamma_{kj}}{E_k-E}, \qquad \gamma_{ki}=\frac{\chi_{ki}(a)}{\sqrt{2a}}. \tag{13} \]

The pure number left open at the start, the factor in the residue with respect to \(E\), is \(-1/2\), with its magnitude inherited from the kinetic energy; in ordinary units \(\gamma_{ki}=(\hbar^2/2\mu a)^{1/2}\chi_{ki}(a)\). The poles are simple and nothing is added to their sum. With the Green function \(G(r,r')=\sum_k\chi_k(r)\chi_k(r')^T/(E_k-E)\) of the inner problem, \(R=G(a,a)/2a\). Each column \(\gamma_k\) is non-zero, since \(\chi_k(a)=0\) with \(D\chi_k=0\) forces \(\chi_k'(a)=0\) and \(\chi_k\equiv0\). A non-degenerate \(E_k\) is therefore a true pole, with a residue \(-\gamma_k\gamma_k^T\) of rank one.

Three properties follow. First, the diagonal series in (13) have positive terms beyond some \(k\) and converge, and \(2|\gamma_{ki}\gamma_{kj}|\le\gamma_{ki}^2+\gamma_{kj}^2\), so (13) converges absolutely, and uniformly on any closed, bounded energy interval that contains no pole, and may be differentiated there term by term. Normalize \(U\) so that \(DU=1\). Column \(j\) then has \(c_k=\gamma_{kj}/[\sqrt{2a}\,(E_k-E)]\) by (12), and Parseval's relation gives

\[ \frac{dR}{dE}=\sum_k\frac{\gamma_k\gamma_k^T}{(E_k-E)^2} = 2a\int_0^aU^TU\,dr, \tag{14} \]

which is positive definite because the columns of \(U\) are independent. A rapid rise of \(R\) means a large inner probability per unit surface source. Second, where \(U(a)\) is invertible, \(R_b^{-1}=(aU'-bU)U^{-1}=aU'U^{-1}-b\), so

\[ R_b^{-1}=R_0^{-1}-b. \tag{15} \]

Third, the poles depend on \(b\). For a non-degenerate level, differentiating \(E_k=Q(\chi_k,\chi_k)\) gives the explicit derivative of the surface term plus \(2Q(\partial\chi_k,\chi_k)=2E_k\langle\partial\chi_k|\chi_k\rangle=0\), the last by normalization, so

\[ \frac{\partial E_k}{\partial b_i}=-\gamma_{ki}^2. \tag{16} \]

Convergence in \(Q_c\) controls values but not slopes at a point. By (11), \(D\) applied to any partial sum \(\sum_{k\le M}c_k\chi_k\) is zero, whereas \(Du\ne0\): the differentiated series does not converge to \(u'(a)\). The price appears in the rate at which (13) converges, and the free s wave with \(b=0\) shows it. The solution \(\sin kr\) with \(k^2=2E\) gives \(R=\tan(ka)/ka\) from (2). The eigenfunctions are \(\sqrt{2/a}\,\sin\kappa_mr\) with \(\cos\kappa_ma=0\), so \(\kappa_ma=(m-\tfrac12)\pi\); they are normalized because \(\int_0^a\sin^2\kappa_mr\,dr=a/2-\sin(2\kappa_ma)/4\kappa_m=a/2\). Then \(\gamma_m^2=(2/a)/2a=1/a^2\), and (13) reads

\[ \frac{\tan ka}{ka}=\sum_{m=1}^\infty\frac{2}{(m-\frac12)^2\pi^2-(ka)^2}. \tag{17} \]

For \(n\pi\gg ka\) the terms beyond \(m=n\) are the midpoint rule for \(\int_n^\infty2\,dx/\pi^2x^2=2/\pi^2n\). For \(l=1\) the free solution is \(F_1(x)=\sin x/x-\cos x\), and \(x^2F_1'=(x^2-1)\sin x+x\cos x\). This vanishes at \(0\) and has derivative \(x\sin x+x^2\cos x>0\) up to \(\pi/2\), so there is no root there. Beyond \(\pi/2\) the roots are those of \(\tan x+x/(x^2-1)\), whose derivative \(\sec^2x-(x^2+1)/(x^2-1)^2\) is positive: the second term is below 1 for \(x^2>3\), and below 2 on \(\pi/2<x<\sqrt3\), where \(\sec^2x>2\). There is one root on each branch of the tangent, approaching \(m\pi\) for large \(m\), and \(F_1\to-\cos x\) again gives \(\gamma_m^2\to1/a^2\). The midpoint rule now starts at \(n+\tfrac12\). At high energy a bounded \(V\) is small against the level spacing within a channel, which grows as \(m\). Levels of different channels that lie close together can still mix, but this mainly rotates their amplitudes among themselves and nearly preserves the sum of \(\gamma_k\gamma_k^T\) over the group. So, if no such group is cut, to leading order in \(1/n\) the tail after \(n\) poles per channel is estimated by the free one,

\[ \Delta R_{ij}\approx\frac{2\,\delta_{ij}}{\pi^2(n+l_i/2)} \qquad (b=0,\; l_i=0,1,\; E_n\gg E). \tag{18} \]

With \(V\ne0\) this is an estimate, tested numerically in the example.

A finite basis avoids the slow tail if its functions are free at \(r=a\). For a fixed column \(x\) let \(J[v]=Q(v,v)-E\|v\|^2-v(a)\cdot x/a\). The regular solution \(u\) with \(Du=x\) obeys \(Q(v,u)-E\langle v|u\rangle=v(a)\cdot x/2a\) by (7), which is the condition that \(J\) be stationary, and \(J[u]=u(a)\cdot x/2a-u(a)\cdot x/a=-x\cdot Rx/2a\). Within a finite subspace, diagonalizing \(Q\) gives pseudo-states that obey (10) for \(v\) in the subspace; the stationary point \(\bar u\) has coefficients (12) with \(x\) for \(Du\), and \(J[\bar u]=-x\cdot\bar Rx/2a\), with \(\bar R\) the finite sum (13). Writing \(\bar u=u+\delta\), the terms linear in \(\delta\) cancel, and

\[ x\cdot(R-\bar R)\,x=2a\big[Q(\delta,\delta)-E\|\delta\|^2\big]. \tag{19} \]

The error of \(\bar R\) is quadratic in the error of the wave function. A basis of exact eigenfunctions has the wrong slope at \(a\) in every member, and (19) reproduces the tail. A basis without that constraint can follow both value and slope of a smooth \(u\); its pseudo-states are not bound by (11), and those that violate it supply the slope.

This part has established that \(R\) is real and symmetric and equals the pole sum (13), whose slowly converging tail is estimated by (18) and can be avoided with a finite basis free at \(r=a\). What remains is to match \(R\) to the outer solutions to obtain \(K\) and \(S\), and to test the results in a two-channel example.
